# Cyclotron Mass from the Thermal Damping of Two-Dimensional Quantum Oscillations: verification in Python

```python
# Result under test: thermal smearing multiplies harmonic s of weak 2D quantum
# oscillations by s*X/sinh(s*X), X = 2 pi^2 kB T m/(hbar e B), and the
# temperature dependence of the amplitude at fixed B returns the cyclotron mass m.
# Symbols: B field, T temperature, mu chemical potential, G density of states
# relative to zero field, width = hbar/(2 tau_q) Lorentzian half-width of a level.
# Energies are in meV, fields in tesla, temperatures in kelvin, masses in m_e.
import numpy as np
from scipy import constants as c
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, curve_fit

MEV = 1e-3 * c.e
KB = c.k / MEV
CYC = c.hbar * c.e / c.m_e / MEV          # hbar*omega_c per tesla for mass m_e
MUB = c.physical_constants["Bohr magneton"][0] / MEV

# Rough typical inputs: GaN channel under an AlN barrier
density = 1.0e17                          # m^-2
mass = 0.20
tau_q = 1.0e-13                           # s
mob_tr = 1.0                              # m^2/Vs
g_factor = 2.0
alpha = 0.2e-3                            # 1/meV, nonparabolicity
mob_phonon_10K = 10.0                     # m^2/Vs, toy 1/T law, not a model of real electron-phonon damping
eps_r = 9.5
barrier_eV = 2.0
temps = np.arange(2.0, 17.0, 2.0)

fermi = np.pi * c.hbar**2 * density / (mass * c.m_e) / MEV
freq = density * c.h / (2 * c.e)          # oscillation frequency in 1/B, tesla
index = 20
B0 = freq / index
hw0 = CYC * B0 / mass
width0 = c.hbar / (2 * tau_q) / MEV


def x_arg(T, B, m):
    return 2 * np.pi**2 * KB * T * m / (CYC * B)


def thermal(x):
    return x / np.sinh(x)


def dingle(B):
    return np.exp(-2 * np.pi * width0 * mass / (CYC * B))


def series_dos(E, B, harmonics=8):
    G = np.ones_like(E)
    for s in range(1, harmonics + 1):
        G = G + 2 * (-1)**s * dingle(B)**s * np.cos(
            2 * np.pi * s * E * mass / (CYC * B))
    return G


# Explicit sum over levels against the harmonic series
probe = np.array([100.0, 101.3, 102.9, 104.4])
n_all = np.arange(-200000, 200001)
direct = np.array([hw0 * np.sum(width0 / np.pi / (
    (E - hw0 * (n_all + 0.5))**2 + width0**2)) for E in probe])
series_error = np.max(np.abs(direct - series_dos(probe, B0)))
assert series_error < 2e-5

# Quadrature of the thermal average against the closed form
thermal_error = 0.0
for x in (0.1, 0.5, 1.0, 2.0, 4.0, 6.0):
    for s in (1, 2):
        k = s * x / np.pi
        value = 2 * quad(lambda u: np.cos(k * u) / (4 * np.cosh(u / 2)**2),
                         0, 50, limit=400, epsabs=1e-12)[0]
        thermal_error = max(thermal_error, abs(value - thermal(s * x)))
assert thermal_error < 1e-9
assert abs(thermal(0.1) - (1 - 0.1**2 / 6)) < 1e-5
assert abs(thermal(6.0) / (12 * np.exp(-6.0)) - 1) < 1e-4

# Resistance from the physical ladder n >= 0 and the Fermi function
offsets = np.linspace(-70.0, 70.0, 1401)
step = offsets[1] - offsets[0]
n_levels = np.arange(1500)


def resistance(B, T_list, mu, width, nonpar, spin_shift):
    hw = CYC * B / mass
    levels = hw * (n_levels + 0.5)
    if nonpar > 0:
        levels = (np.sqrt(1 + 4 * nonpar * levels) - 1) / (2 * nonpar)
    levels = levels + spin_shift * B
    E = mu + offsets
    G = hw * np.sum(width / np.pi / (
        (E[:, None] - levels)**2 + width**2), axis=1)
    result = []
    for T in T_list:
        weight = 1 / (4 * KB * T * np.cosh(offsets / (2 * KB * T))**2)
        result.append(np.sum(weight * E / mu * G**2) * step)
    return np.array(result)


def swing(T_list, mu=fermi, width=width0, nonpar=0.0, spin_shift=0.0):
    """Half the rise from integer freq/B to the mean at half-integer freq/B."""
    left, low, right = [resistance(freq / p, T_list, mu, width, nonpar,
                                   spin_shift)
                        for p in (index - 0.5, index, index + 0.5)]
    return 0.5 * (0.5 * (left + right) - low)


def fit_mass(amplitudes):
    best, _ = curve_fit(lambda T, a, m: a * thermal(x_arg(T, B0, m)),
                        temps, amplitudes, p0=(0.1, 0.15))
    return best


amp = swing(temps)
X = x_arg(temps, B0, mass)
predicted = 4 * dingle(B0) * thermal(X)
assert np.max(np.abs(amp / predicted - 1)) < 0.03
prefactor_fit, mass_fit = fit_mass(amp)
assert abs(mass_fit / mass - 1) < 0.005

# Two temperatures, T and 2T
at = {int(T): a for T, a in zip(temps, amp)}
unit_mass_x4 = x_arg(4.0, B0, 1.0)
ratio = at[4] / at[8]
mass_pair = np.arccosh(ratio) / unit_mass_x4
mass_pair_up = np.arccosh(1.01 * ratio) / unit_mass_x4
x4 = x_arg(4.0, B0, mass)
error_gain = 1 / (x4 * np.tanh(x4))
assert abs(mass_pair / mass - 1) < 0.005
assert abs((mass_pair_up / mass_pair - 1) / 0.01 / error_gain - 1) < 0.03


# Straight-line shortcut: slope of ln(A/T) read as -X/T
def line_mass(Ta, Tb):
    slope = np.log((at[Ta] / Ta) / (at[Tb] / Tb)) / (Tb - Ta)
    return slope / x_arg(1.0, B0, 1.0)


def line_bias(Ta, Tb):
    xa, xb = x_arg(Ta, B0, mass), x_arg(Tb, B0, mass)
    return np.log(np.sinh(xb) / np.sinh(xa)) / (xb - xa)


line_low, line_high = line_mass(2, 8), line_mass(10, 16)
assert abs(line_low / (mass * line_bias(2, 8)) - 1) < 0.01
assert abs(line_high / (mass * line_bias(10, 16)) - 1) < 0.01
assert line_low > 1.1 * mass

# Zeeman splitting: amplitude changes, mass does not
half_split = 0.5 * g_factor * MUB
amp_spin = 0.5 * (swing(temps, spin_shift=half_split)
                  + swing(temps, spin_shift=-half_split))
spin_factor = np.cos(np.pi * g_factor * mass / 2)
mass_spin = fit_mass(amp_spin)[1]
assert np.max(np.abs(amp_spin / amp / spin_factor - 1)) < 0.01
assert abs(mass_spin / mass_fit - 1) < 0.003

# Nonparabolic band: the fit returns the mass at the Fermi level
fermi_np = (np.sqrt(1 + 4 * alpha * fermi) - 1) / (2 * alpha)
mass_np_expected = mass * (1 + 2 * alpha * fermi_np)
mass_np = fit_mass(swing(temps, mu=fermi_np, nonpar=alpha))[1]
assert abs(mass_np / mass_np_expected - 1) < 0.005

# Broadening that grows with temperature imitates a heavier mass
amp_ph = np.array([swing([T], width=width0 + CYC / mass * T / 10
                         / (2 * mob_phonon_10K))[0] for T in temps])
mass_ph = fit_mass(amp_ph)[1]
assert 0 < mass_ph / mass_fit - 1 < 0.05


# Chemical potential at fixed density
def mu_shift(phase_number, T=2.0):
    B = freq / phase_number
    E = np.linspace(0.0, 150.0, 6001)
    G = series_dos(E, B)

    def excess(mu):
        occupation = 0.5 * (1 - np.tanh((E - mu) / (2 * KB * T)))
        return trapezoid(G * occupation, E) - fermi
    return brentq(excess, fermi - 2, fermi + 2, xtol=1e-11) - fermi


B_quarter = freq / (index + 0.25)
shift_quarter = mu_shift(index + 0.25)
shift_formula = (CYC * B_quarter / mass / np.pi * dingle(B_quarter)
                 * thermal(x_arg(2.0, B_quarter, mass)))
shift_extrema = max(abs(mu_shift(index + d)) for d in (-0.5, 0.0, 0.5))
assert abs(shift_quarter / shift_formula - 1) < 0.02
assert shift_extrema < 1e-4

# Subband spacing and barrier penetration, triangular well, half interface field.
# Self-consistent screening narrows the spacing, which can then fall below the
# Fermi energy, so the assertion below holds for this fixed well only.
dz = 0.02e-9
z = np.arange(-3e-9, 15e-9, dz) + dz / 2
well_field = c.e * density / (2 * c.epsilon_0 * eps_r)
potential = np.where(z < 0, barrier_eV * 1e3, well_field * z * 1e3)
hop = c.hbar**2 / (2 * mass * c.m_e * dz**2) / MEV
sub, states = eigh_tridiagonal(potential + 2 * hop, -hop * np.ones(len(z) - 1),
                               select="i", select_range=(0, 1))
spacing = sub[1] - sub[0]
penetration = np.sum(states[z < 0, 0]**2)
assert spacing > fermi

x300 = x_arg(300.0, B0, mass)

print(f"electron density: {density*1e-4:.2e} cm^-2")
print(f"input mass: {mass:.3f} m_e")
print(f"quantum lifetime: {tau_q*1e12:.2f} ps")
print(f"quantum mobility: {c.e*tau_q/(mass*c.m_e)*1e4:.0f} cm2/Vs")
print(f"Fermi energy: {fermi:.2f} meV")
print(f"oscillation frequency in 1/B: {freq:.2f} T")
print(f"field near the minimum, B0: {B0:.3f} T")
print(f"fields near the two maxima: {freq/(index+0.5):.3f}, "
      f"{freq/(index-0.5):.3f} T")
print(f"level spacing at B0: {hw0:.3f} meV")
print(f"level half-width: {width0:.3f} meV")
print(f"Dingle factor at B0: {dingle(B0):.5f}")
print(f"X per kelvin at B0: {x_arg(1.0, B0, mass):.5f} 1/K")
print(f"X per (m/m_e)(T/K)/(B/tesla): {x_arg(1.0, 1.0, 1.0):.4f}")
print(f"largest error, level sum vs series: {series_error:.1e}")
print(f"largest error, thermal integral: {thermal_error:.1e}")
print("T (K) | X | X/sinh X | amplitude (% of rho0) | formula (%)")
for T, x, a, p in zip(temps, X, amp, predicted):
    print(f"{T:.0f} | {x:.4f} | {thermal(x):.5f} | {100*a:.4f} | {100*p:.4f}")
print(f"full fit: mass {mass_fit:.5f} m_e = {mass_fit*c.m_e:.4e} kg")
print(f"full fit: prefactor {100*prefactor_fit:.3f} % of rho0")
print(f"4 x Dingle factor: {400*dingle(B0):.3f} %")
print(f"amplitude ratio A(4 K)/A(8 K): {ratio:.5f}")
print(f"two-temperature mass: {mass_pair:.5f} m_e")
print(f"same with ratio 1 % larger: {mass_pair_up:.5f} m_e")
print(f"error gain coth(X)/X at 4 K: {error_gain:.3f}")
print(f"straight-line mass, 2 and 8 K: {line_low:.4f} m_e")
print(f"straight-line mass, 10 and 16 K: {line_high:.4f} m_e")
print(f"predicted line factors: {line_bias(2,8):.4f}, {line_bias(10,16):.4f}")
print(f"Zeeman (g = {g_factor:.0f}): amplitude factor {spin_factor:.4f}, "
      f"fitted mass {mass_spin:.5f} m_e")
print(f"nonparabolicity alpha: {alpha*1e3:.2f} 1/eV, "
      f"Fermi energy {fermi_np:.2f} meV")
print(f"nonparabolic mass: fit {mass_np:.5f}, "
      f"formula {mass_np_expected:.5f} m_e")
print(f"phonon mobility assumed at 10 K: {mob_phonon_10K*1e4:.0e} cm2/Vs")
print(f"fitted mass with phonon broadening: {mass_ph:.5f} m_e")
print(f"one-sided chemical-potential shift at 2 K: {shift_quarter:.4f} meV "
      f"(formula {shift_formula:.4f})")
print(f"largest shift at the three fields used: {shift_extrema:.1e} meV")
print(f"transport mobility assumed: {mob_tr*1e4:.0f} cm2/Vs")
print(f"1/(omega_c tau_tr)^2 at B0: {1/(mob_tr*B0)**2:.4f}")
print(f"well field: {well_field*1e-8:.3f} MV/cm (eps_r = {eps_r})")
print(f"subband spacing in the fixed triangular well: {spacing:.1f} meV")
print(f"probability in barrier ({barrier_eV:.1f} eV): {100*penetration:.2f} %")
print(f"Fermi energy / kT at 16 K: {fermi/(KB*16):.1f}")
print(f"at 300 K: X = {x300:.2f}, X/sinh X = {thermal(x300):.1e}")
print("done: every assertion held")
```

Output:

```
electron density: 1.00e+13 cm^-2
input mass: 0.200 m_e
quantum lifetime: 0.10 ps
quantum mobility: 879 cm2/Vs
Fermi energy: 119.69 meV
oscillation frequency in 1/B: 206.78 T
field near the minimum, B0: 10.339 T
fields near the two maxima: 10.087, 10.604 T
level spacing at B0: 5.985 meV
level half-width: 3.291 meV
Dingle factor at B0: 0.03158
X per kelvin at B0: 0.28422 1/K
X per (m/m_e)(T/K)/(B/tesla): 14.6932
largest error, level sum vs series: 1.8e-06
largest error, thermal integral: 6.7e-16
T (K) | X | X/sinh X | amplitude (% of rho0) | formula (%)
2 | 0.5684 | 0.94811 | 11.9282 | 11.9769
4 | 1.1369 | 0.81315 | 10.2248 | 10.2721
6 | 1.7053 | 0.64092 | 8.0599 | 8.0964
8 | 2.2738 | 0.47305 | 5.9522 | 5.9758
10 | 2.8422 | 0.33251 | 4.1873 | 4.2004
12 | 3.4107 | 0.22548 | 2.8426 | 2.8483
14 | 3.9791 | 0.14889 | 1.8795 | 1.8808
16 | 4.5476 | 0.09635 | 1.2183 | 1.2172
full fit: mass 0.19985 m_e = 1.8205e-31 kg
full fit: prefactor 12.575 % of rho0
4 x Dingle factor: 12.632 %
amplitude ratio A(4 K)/A(8 K): 1.71782
two-temperature mass: 0.19986 m_e
same with ratio 1 % larger: 0.20201 m_e
error gain coth(X)/X at 4 K: 1.081
straight-line mass, 2 and 8 K: 0.2441 m_e
straight-line mass, 10 and 16 K: 0.1999 m_e
predicted line factors: 1.2206, 1.0019
Zeeman (g = 2): amplitude factor 0.8090, fitted mass 0.19964 m_e
nonparabolicity alpha: 0.20 1/eV, Fermi energy 116.96 meV
nonparabolic mass: fit 0.20914, formula 0.20936 m_e
phonon mobility assumed at 10 K: 1e+05 cm2/Vs
fitted mass with phonon broadening: 0.20257 m_e
one-sided chemical-potential shift at 2 K: 0.0539 meV (formula 0.0539)
largest shift at the three fields used: 1.4e-14 meV
transport mobility assumed: 10000 cm2/Vs
1/(omega_c tau_tr)^2 at B0: 0.0094
well field: 0.952 MV/cm (eps_r = 9.5)
subband spacing in the fixed triangular well: 209.4 meV
probability in barrier (2.0 eV): 0.78 %
Fermi energy / kT at 16 K: 86.8
at 300 K: X = 85.27, X/sinh X = 1.6e-35
done: every assertion held
```
